**Phonon Bloch oscillations: amplitude model and elastic multilayer**

The program tests the revival of a packet after \(T=2\pi/|\Delta|\), where \(\Delta\) is the angular-frequency step per cavity and \(J\) is the coupling between neighbours. Matrix evolution asserts the revival for complex long-range couplings and its loss when a quadratic term is added to the gradient. Diagonalization and evolution also assert the frequency ladder, its Bessel-function modes, the breathing law, the motion of the mean position and two small corrections to the ladder step. A finite-element solution of the elastic wave equation for 25 graded cavities is then compared with the transfer-matrix band and the amplitude model. For a step of 0.40 GHz the elastic packet swings by 6.04 cavities and returns after 2.5002 ns, against the predicted 2.5 ns. The output also sizes interband tunnelling, monolayer rounding, loss, lattice dispersion and thermal occupation. The material data and the phonon lifetime are rough typical values.

## Numerical check

```python
# Result under test: amplitudes a_n of coupled acoustic cavities obeying
#   i da_n/dt = (w0 + n*D) a_n + sum_s W_s a_(n+s)
# return, up to a common phase exp(-i*w0*T), after T = 2*pi/D.
# w0: central angular frequency, D: angular-frequency step per cavity,
# W_s: couplings independent of n (J for nearest neighbours only).
# The amplitude model is checked by matrix evolution, and then against the
# elastic wave equation of a graded multilayer (finite elements).
# Multilayer units: nm, ns, GHz, g/cm3; sound speeds in nm/ns (= m/s).
import numpy as np
from scipy import constants
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import jv

rng = np.random.default_rng(7)


def evolve(matrix, start, time):
    values, vectors = np.linalg.eigh(matrix)
    return vectors @ (np.exp(-1j * values * time) * (vectors.conj().T @ start))


# ---------- amplitude model: revival for any translation-invariant coupling
half = 60
n = np.arange(-half, half + 1)
w0, D = 7.3, 1.0
T = 2 * np.pi / D
general = np.diag(w0 + n * D).astype(complex)
for distance, coupling in ((1, 0.8 + 0.3j), (2, -0.4 + 0.2j), (3, 0.15j)):
    hop = coupling * np.eye(len(n), k=distance)
    general += hop + hop.conj().T
start = np.zeros(len(n), complex)
start[half - 4:half + 5] = rng.normal(size=9) + 1j * rng.normal(size=9)
start /= np.linalg.norm(start)
revival_error = np.linalg.norm(
    evolve(general, start, T) - np.exp(-1j * w0 * T) * start)
assert revival_error < 1e-9
overlap_half = abs(np.vdot(start, evolve(general, start, T / 2)))**2
assert overlap_half < 0.9
curved = general + np.diag(0.05 * D * n**2)
overlap_curved = abs(np.vdot(start, evolve(curved, start, T)))**2
assert overlap_curved < 0.9

# ---------- nearest neighbours: ladder, modes, breathing, mean position
J = 1.7
nearest = np.diag(w0 + n * D) + J * (np.eye(len(n), k=1) + np.eye(len(n), k=-1))
values, vectors = np.linalg.eigh(nearest)
for m in (-5, 0, 4):
    j = np.argmin(abs(values - (w0 + m * D)))
    assert abs(values[j] - (w0 + m * D)) < 1e-9
    assert abs(abs(vectors[:, j] @ jv(m - n, 2 * J / D)) - 1) < 1e-9
single = np.zeros(len(n), complex)
single[half] = 1
time = 0.37 * T
breathing = jv(n, 4 * J / D * np.sin(D * time / 2))**2
assert np.max(abs(abs(evolve(nearest, single, time))**2 - breathing)) < 1e-9
link = np.vdot(start[:-1], start[1:])
for time in (0.2 * T, 0.5 * T, 0.83 * T):
    moved = n @ abs(evolve(nearest, start, time))**2 - n @ abs(start)**2
    phase = np.angle(link)
    formula = -2 * J * abs(link) / D * (np.cos(phase - D * time) - np.cos(phase))
    assert abs(moved - formula) < 1e-8

# ---------- counter-rotating terms: second-order equations of motion
small_J, small_D = 0.03, 0.01
sites = np.arange(-30, 31)
w = 1 + small_D * sites
side = 2 * small_J * np.sqrt(w[:-1] * w[1:])
mechanical = np.sqrt(np.linalg.eigvalsh(
    np.diag(w**2) + np.diag(side, 1) + np.diag(side, -1)))
centre = np.argmin(abs(mechanical - 1))
counter_shift = (mechanical[centre + 1] - mechanical[centre - 1]) / (2 * small_D) - 1
assert abs(counter_shift / small_J**2 - 1) < 0.05

# ---------- couplings that grow in proportion to the frequencies
ratio, eps = 0.1, 0.02
sites = np.arange(-30, 61)
side = ratio * (1 + eps * (sites[:-1] + 0.5))
scaled = np.linalg.eigvalsh(
    np.diag(1 + eps * sites) + np.diag(side, 1) + np.diag(side, -1))
centre = np.argmin(abs(scaled - 1))
scaled_steps = np.diff(scaled[centre - 2:centre + 3]) / eps
assert np.max(abs(scaled_steps - np.sqrt(1 - 4 * ratio**2))) < 1e-6

# ---------- layered structure (rough values, GaAs/AlAs regime)
f0, df, cells = 100.0, 0.4, 25
density_of = np.array([5.3, 3.8])
speed_of = np.array([4700.0, 5700.0])
monolayer, lifetime, temperature = 0.28, 5.0, 300.0
mirror = [1, 0] * 6 + [1]
cell_material = np.array([0] + mirror + [0, 0] + mirror + [0])
quarters = np.ones(len(cell_material))
quarters[[0, -1]] = 0.5
cell_thickness = quarters * speed_of[cell_material] / (4 * f0)
cavity = np.arange(cells) - cells // 2
f_cavity = f0 + df * cavity
thickness = np.concatenate([cell_thickness * f0 / f for f in f_cavity])
material = np.tile(cell_material, cells)
period = 1 / df


def half_trace(frequency):
    """Half the trace of the cell transfer matrix; equals cos k in a band."""
    f = np.atleast_1d(np.asarray(frequency, float))
    total = np.tile(np.eye(2), (len(f), 1, 1))
    for d, kind in zip(cell_thickness, cell_material):
        z = density_of[kind] * speed_of[kind]
        angle = 2 * np.pi * f * d / speed_of[kind]
        c, s = np.cos(angle), np.sin(angle)
        total = np.array([[c, s / z], [-z * s, c]]).transpose(2, 0, 1) @ total
    return np.trace(total, axis1=1, axis2=2) / 2


offset = np.linspace(0, 12, 2401)
magnitude = abs(half_trace(f0 + offset))
first = np.where(magnitude > 1)[0][0]
again = first + np.where(magnitude[first:] < 1)[0][0]
edge = brentq(lambda x: abs(half_trace(f0 + x)[0]) - 1,
              offset[first - 1], offset[first])
next_band = offset[again]
sign = np.sign(half_trace(f0 + edge)[0])
J_f = sign * edge / 2
tunnel_exponent = 2 / df * trapezoid(
    np.arccosh(magnitude[first:again]), offset[first:again])
band_f = np.linspace(f0 - edge, f0 + edge, 4001)
k_grid = (np.arange(2000) + 0.5) * 2 * np.pi / 2000
f_of_k = np.interp(sign * np.cos(k_grid), sign * half_trace(band_f), band_f)
predicted_step_shift = 1 / np.mean(f0 / f_of_k) - 1


def assemble(lengths, kinds, order):
    """Mass and stiffness matrices of the elastic wave equation."""
    nodes = np.linspace(-1, 1, order + 1)
    coefficients = np.linalg.inv(np.vander(nodes, increasing=True))
    x, weight = np.polynomial.legendre.leggauss(order + 1)
    powers = np.vander(x, order + 1, increasing=True)
    slopes = np.zeros_like(powers)
    slopes[:, 1:] = powers[:, :-1] * np.arange(1, order + 1)
    shape, slope = powers @ coefficients, slopes @ coefficients
    mass = shape.T @ (weight[:, None] * shape)
    stiff = slope.T @ (weight[:, None] * slope)
    index = np.arange(len(lengths))[:, None] * order + np.arange(order + 1)
    rows = np.repeat(index, order + 1, axis=1).ravel()
    columns = np.tile(index, (1, order + 1)).ravel()
    rho, v = density_of[kinds], speed_of[kinds]
    size = len(lengths) * order + 1
    m_data = (rho * lengths / 2)[:, None, None] * mass
    k_data = (rho * v**2 * 2 / lengths)[:, None, None] * stiff
    return (coo_matrix((m_data.ravel(), (rows, columns)), (size, size)).tocsc(),
            coo_matrix((k_data.ravel(), (rows, columns)), (size, size)).tocsc())


def chain_modes(lengths, order):
    mass, stiff = assemble(lengths, material, order)
    target = (2 * np.pi * (f0 + 0.3 * df))**2
    squares, shapes = eigsh(stiff, k=60, M=mass, sigma=target,
                            v0=rng.normal(size=mass.shape[0]))
    sequence = np.argsort(squares)
    return np.sqrt(squares[sequence]) / (2 * np.pi), shapes[:, sequence], mass


def cell_weights(field, mass):
    """Mass-weighted squared displacement in each cell."""
    per_cell = (field.shape[0] - 1) // cells
    local = np.real(field.conj() * (mass @ field))
    return np.add.reduceat(local, np.arange(cells) * per_cell, axis=0)


def central_ladder(freq, shapes, mass):
    position = cavity @ cell_weights(shapes, mass)
    expected = (freq - f0) / df
    return freq[(abs(expected) < 3.5) & (abs(position - expected) < 1)]


order = 4
freq, shapes, mass = chain_modes(thickness, order)
ladder = central_ladder(freq, shapes, mass)
ladder_fine = central_ladder(*chain_modes(thickness, order + 1))
assert len(ladder) == 7 and len(ladder_fine) == 7
mean_step = (ladder[-1] - ladder[0]) / 6
mean_step_fine = (ladder_fine[-1] - ladder_fine[0]) / 6
assert np.max(abs(np.diff(ladder) / df - 1)) < 1e-3
assert np.max(abs(ladder - ladder_fine)) < 1e-3

# ---------- k = 0 Bloch mode of one cell, from finite elements
cell_mass, cell_stiff = assemble(cell_thickness, cell_material, order)
size = cell_mass.shape[0]
fold = np.eye(size, size - 1)
fold[-1, 0] = 1
squares, bloch = eigh(fold.T @ cell_stiff.toarray() @ fold,
                      fold.T @ cell_mass.toarray() @ fold)
bloch_f = np.sqrt(abs(squares)) / (2 * np.pi)
pick = np.argmin(abs(bloch_f - f0))
assert abs(bloch_f[pick] - (f0 + 2 * J_f)) < 1e-3

# ---------- packet of the full elastic field
sigma, start_site, window = 2.0, -3.0 * sign, 3.0
carrier = np.append(np.tile(bloch[:, pick], cells), bloch[0, pick])
place = np.arange(len(carrier)) / (size - 1) - 0.5 - cells // 2
packet = carrier * np.exp(-(place - start_site)**2 / (4 * sigma**2))


def excite(freq, shapes, mass):
    amplitude = shapes.T @ (mass @ packet)
    keep = abs(freq - f0) < window
    part = np.sum(amplitude[keep]**2) / (packet @ (mass @ packet))
    amplitude = amplitude[keep] / np.linalg.norm(amplitude[keep])
    return freq[keep], shapes[:, keep], amplitude, part


def overlap(time, f, amplitude):
    return abs(np.sum(amplitude**2 * np.exp(-2j * np.pi * f * time)))**2


f_used, shapes_used, amplitude, captured = excite(freq, shapes, mass)
assert captured > 0.9
times = np.linspace(0, period, 101)
phases = np.exp(-2j * np.pi * np.outer(f_used, times))
field = shapes_used @ (amplitude[:, None] * phases)
position = cavity @ cell_weights(field, mass)
rho_link = np.exp(-1 / (8 * sigma**2))
model_position = start_site + 2 * J_f * rho_link / df * (
    1 - np.cos(2 * np.pi * df * times))
position_error = np.max(abs(position - model_position))
assert position_error < 0.3
best = minimize_scalar(lambda t: -overlap(t, f_used, amplitude),
                       bounds=(0.9 * period, 1.1 * period), method="bounded",
                       options={"xatol": 1e-8})
returned = overlap(period, f_used, amplitude)
assert abs(best.x / period - 1) < 1e-3
assert returned > 0.99

# ---------- effects left out of the model, for the same numbers
edges = np.concatenate([[0], np.cumsum(thickness)])
inner = np.where(material[1:] != material[:-1])[0] + 1
fixed = np.concatenate([[0], inner, [len(edges) - 1]])
rounded_edges = np.interp(np.arange(len(edges)), fixed,
                          np.round(edges[fixed] / monolayer) * monolayer)
rough = chain_modes(np.diff(rounded_edges), order)
rough_ladder = central_ladder(*rough)
rough_rms = np.sqrt(np.mean((np.diff(rough_ladder) / df - 1)**2))
rough_f, _, rough_amplitude, _ = excite(*rough)
rough_return = overlap(period, rough_f, rough_amplitude)
kept = np.exp(-period / lifetime)
lattice_shift = (2 * np.pi * f0 / speed_of[0] * monolayer)**2 / 24
quantum = constants.h * f0 * 1e9 / (constants.k * temperature)
occupation = 1 / np.expm1(quantum)

print(f"model: revival error after T, long-range coupling: {revival_error:.1e}")
print(f"model: overlap with start at T/2: {overlap_half:.3f}")
print(f"model: overlap at T with extra 0.05*D*n^2: {overlap_curved:.3f}")
print(f"counter-rotating test, J/w0: {small_J:.3f}")
print(f"  relative step shift: {counter_shift:.3e}, J^2/w0^2: {small_J**2:.3e}")
print(f"scaled-coupling test, J/w0: {ratio:.2f}")
print(f"  step/D: {scaled_steps.mean():.6f}, formula: {np.sqrt(1-4*ratio**2):.6f}")
print(f"densities, rough: {density_of[0]:.1f}, {density_of[1]:.1f} g/cm3")
print(f"sound speeds, rough: {speed_of[0]:.0f}, {speed_of[1]:.0f} m/s")
print(f"central frequency: {f0:.1f} GHz; step: {df:.2f} GHz; cavities: {cells}")
print(f"angular step: {2*np.pi*df:.4f} rad/ns")
print(f"quarter-wave layers: {speed_of[0]/4/f0:.2f}, {speed_of[1]/4/f0:.2f} nm")
print(f"central cell length: {cell_thickness.sum():.1f} nm")
print(f"chain length: {thickness.sum()/1000:.2f} um")
print(f"quarter-layer change per cavity: {speed_of[0]/4/f0*df/f0:.3f} nm")
print(f"coupling J/2pi from miniband width, cosine band assumed: {J_f:.4f} GHz")
print(f"miniband width: {2*edge:.4f} GHz")
print(f"next band edge above centre: {next_band:.2f} GHz")
print(f"k=0 frequency, transfer matrix: {f0+2*J_f:.5f} GHz")
print(f"k=0 frequency, finite elements: {bloch_f[pick]:.5f} GHz")
print("ladder (GHz): " + " ".join(f"{value:.4f}" for value in ladder))
print(f"mean ladder step: {mean_step:.6f} GHz")
print(f"relative step shift, elastic field: {mean_step/df-1:.2e}")
print(f"relative step shift, band integral: {predicted_step_shift:.2e}")
print(f"order 4 to 5, largest mode shift: {np.max(abs(ladder-ladder_fine)):.1e} GHz")
print(f"order 4 to 5, step shift: {abs(mean_step-mean_step_fine):.1e} GHz")
print(f"packet width (std): {sigma:.1f} cavities; start: {start_site:.1f}")
print(f"frequency window: +-{window:.1f} GHz; weight kept: {captured:.4f}")
print(f"neighbour coherence rho: {rho_link:.4f}")
print(f"swing 4|J|rho/D: {4*abs(J_f)*rho_link/df:.3f} cavities")
print(f"swing, elastic field: {np.ptp(position):.3f} cavities")
for i in (0, 25, 50, 75, 100):
    print(f"t = {times[i]:.3f} ns: position {position[i]:.3f}, "
          f"formula {model_position[i]:.3f}")
print(f"largest position difference: {position_error:.3f} cavities")
print(f"period 2pi/D: {period:.4f} ns")
print(f"revival time, elastic field: {best.x:.5f} ns")
print(f"overlap with start at 2pi/D: {returned:.5f}")
print(f"tunnelling exponent to next band, ungraded cell: {tunnel_exponent:.1f}")
print(f"rough tunnelling factor per period, ungraded cell: {np.exp(-tunnel_exponent):.1e}")
print(f"monolayer, rough: {monolayer:.2f} nm")
print(f"rounded interfaces: rms ladder-step error: {100*rough_rms:.1f} %")
print(f"rounded interfaces: overlap at 2pi/D: {rough_return:.3f}")
print(f"phonon lifetime, rough: {lifetime:.1f} ns; energy kept: {kept:.3f}")
print(f"relative lattice-dispersion shift if a monolayer were one atomic plane: {lattice_shift:.1e}")
print(f"thermal occupation at {temperature:.0f} K: {occupation:.1f}")
print("checks complete")
```

Printed output:

```
model: revival error after T, long-range coupling: 1.6e-14
model: overlap with start at T/2: 0.151
model: overlap at T with extra 0.05*D*n^2: 0.207
counter-rotating test, J/w0: 0.030
  relative step shift: 9.008e-04, J^2/w0^2: 9.000e-04
scaled-coupling test, J/w0: 0.10
  step/D: 0.979796, formula: 0.979796
densities, rough: 5.3, 3.8 g/cm3
sound speeds, rough: 4700, 5700 m/s
central frequency: 100.0 GHz; step: 0.40 GHz; cavities: 25
angular step: 2.5133 rad/ns
quarter-wave layers: 11.75, 14.25 nm
central cell length: 375.8 nm
chain length: 9.40 um
quarter-layer change per cavity: 0.047 nm
coupling J/2pi from miniband width, cosine band assumed: -0.6235 GHz
miniband width: 2.4941 GHz
next band edge above centre: 6.71 GHz
k=0 frequency, transfer matrix: 98.75297 GHz
k=0 frequency, finite elements: 98.75303 GHz
ladder (GHz): 98.7924 99.1923 99.5923 99.9923 100.3922 100.7922 101.1922
mean ladder step: 0.399971 GHz
relative step shift, elastic field: -7.34e-05
relative step shift, band integral: -7.60e-05
order 4 to 5, largest mode shift: 6.8e-05 GHz
order 4 to 5, step shift: 2.7e-07 GHz
packet width (std): 2.0 cavities; start: 3.0
frequency window: +-3.0 GHz; weight kept: 0.9914
neighbour coherence rho: 0.9692
swing 4|J|rho/D: 6.043 cavities
swing, elastic field: 6.037 cavities
t = 0.000 ns: position 2.992, formula 3.000
t = 0.625 ns: position -0.028, formula -0.022
t = 1.250 ns: position -3.045, formula -3.043
t = 1.875 ns: position -0.029, formula -0.022
t = 2.500 ns: position 2.992, formula 3.000
largest position difference: 0.050 cavities
period 2pi/D: 2.5000 ns
revival time, elastic field: 2.50017 ns
overlap with start at 2pi/D: 0.99977
tunnelling exponent to next band, ungraded cell: 29.2
rough tunnelling factor per period, ungraded cell: 2.1e-13
monolayer, rough: 0.28 nm
rounded interfaces: rms ladder-step error: 2.2 %
rounded interfaces: overlap at 2pi/D: 0.984
phonon lifetime, rough: 5.0 ns; energy kept: 0.607
relative lattice-dispersion shift if a monolayer were one atomic plane: 5.8e-05
thermal occupation at 300 K: 62.0
checks complete
```
